# Thin spots and completed defect columns in a five-layer oxide: verification in Python

```python
"""Completed defect columns in an oxide with thin spots.

Result under test: if a fraction f of columns has 4 cells, the others 5, and
each cell is defective with probability p, thin columns supply the share
    S = f / (f + (1 - f) p)
of the expected number of completed (fully defective) columns.
With occupation g*p in thin columns: S = f g^4 / (f g^4 + (1 - f) p).
Also sized: higher field in thin spots, and paths that step sideways.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

thin_fraction = 0.02
occupation = 0.01
cell_edge_nm = 1.0
area_um2 = 1000.0
columns = area_um2 * 1e6 / cell_edge_nm**2


def share_formula(f, p, g=1.0):
    return f * g**4 / (f * g**4 + (1 - f) * p)


thin_count = columns * thin_fraction * occupation**4
full_count = columns * (1 - thin_fraction) * occupation**5
total_count = thin_count + full_count
share = share_formula(thin_fraction, occupation)

# --- Random filling of cells, reweighted from a high sampling occupation ---
rng = np.random.default_rng(12345)


def sampled_counts(f, p_thin, p_full, sampling_p, samples=4_000_000):
    """Expected completed thin and full columns, per column of the oxide."""
    sums = np.zeros(2)
    chunk = 500_000
    for _ in range(samples // chunk):
        is_thin = rng.random(chunk) < f
        defective = rng.random((chunk, 5)) < sampling_p
        present = np.ones((chunk, 5), dtype=bool)
        present[is_thin, 4] = False
        completed = np.all(defective | ~present, axis=1)
        cells = present.sum(axis=1)
        p_local = np.where(is_thin, p_thin, p_full)
        weight = (p_local / sampling_p) ** cells
        sums[0] += weight[completed & is_thin].sum()
        sums[1] += weight[completed & ~is_thin].sum()
    return sums / samples


sim_thin, sim_full = columns * sampled_counts(
    thin_fraction, occupation, occupation, 0.7)
sim_share = sim_thin / (sim_thin + sim_full)
# Statistical errors: about 0.7 % in the thin count, 0.0015 in the share.
assert abs(sim_thin / thin_count - 1) < 0.04
assert abs(sim_full / full_count - 1) < 0.02
assert abs(sim_share - share) < 0.008
assert abs(share - 0.67) < 0.005

# Unequal occupation: thin-spot cells 10 percent more often defective.
g_example = 1.1
share_g = share_formula(thin_fraction, occupation, g_example)
a, b = sampled_counts(thin_fraction, g_example * occupation, occupation, 0.7)
assert abs(a / (a + b) - share_g) < 0.008

# Equal-share occupation; direct sampling on both sides of it for f = 0.3.
equal_p = thin_fraction / (1 - thin_fraction)
test_equal_p = 0.3 / 0.7
a, b = sampled_counts(0.3, 0.35, 0.35, 0.35)
assert a > b and 0.35 < test_equal_p
a, b = sampled_counts(0.3, 0.52, 0.52, 0.52)
assert a < b and 0.52 > test_equal_p

# --- Comparison with a uniform oxide and with the mean thickness ---
uniform_count = columns * occupation**5
rise = (1 - thin_fraction) + thin_fraction / occupation
rise_mean_thickness = occupation ** (-thin_fraction)
assert abs((sim_thin + sim_full) / uniform_count / rise - 1) < 0.03
assert rise_mean_thickness < 0.5 * (sim_thin + sim_full) / uniform_count

# --- Probability of at least one completed column ---
breakdown_probability = 1 - np.exp(-total_count)
log_survival = columns * (thin_fraction * np.log1p(-occupation**4)
                          + (1 - thin_fraction) * np.log1p(-occupation**5))
assert abs(breakdown_probability + np.expm1(log_survival)) < 1e-7

# --- Tunnelling current at the higher field of wide thin patches ---
voltage = 5.0
barrier_eV = 3.1
mass_ratio = 0.42
field_full = voltage / (5 * cell_edge_nm * 1e-9)      # V/m
field_thin = voltage / (4 * cell_edge_nm * 1e-9)
mass = mass_ratio * const.m_e
fn_slope = (4 * np.sqrt(2 * mass) * (barrier_eV * const.e) ** 1.5
            / (3 * const.hbar * const.e))             # V/m
current_ratio = ((field_thin / field_full) ** 2
                 * np.exp(fn_slope * (1 / field_full - 1 / field_thin)))


def barrier_action(height_eV, field):
    """Twice the decay constant integrated across the triangular barrier."""
    length = height_eV / field

    def decay(s):
        energy = height_eV * (1 - s) * const.e
        return np.sqrt(2 * mass * energy) / const.hbar
    return 2 * length * quad(decay, 0, 1)[0]


def supply_integral(field):
    """Zero-temperature current up to a constant; w = depth below Fermi."""
    return quad(lambda w: w * np.exp(-barrier_action(barrier_eV + w, field)),
                0, 3.0, epsabs=0, epsrel=1e-7)[0]


numeric_ratio = supply_integral(field_thin) / supply_integral(field_full)
# The closed form linearizes the action in w, an error of a few percent.
assert abs(current_ratio / numeric_ratio - 1) < 0.08
exit_full_nm = barrier_eV / field_full * 1e9
exit_thin_nm = barrier_eV / field_thin * 1e9
assert exit_full_nm < 5 * cell_edge_nm and exit_thin_nm < 4 * cell_edge_nm
thin_occupation_field = 1 - (1 - occupation) ** current_ratio
share_field = share_formula(thin_fraction, occupation,
                            thin_occupation_field / occupation)

# --- Paths that step sideways, counted by explicit search ---
all_moves = [(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
             for k in (-1, 0, 1) if (i, j, k) != (0, 0, 0)]
face_moves = [m for m in all_moves if sum(abs(c) for c in m) == 1]


def count_paths(layers, cells, moves):
    """Paths from one bottom cell, touching bottom and top layer only once."""
    def extend(path):
        x, y, z = path[-1]
        if z == layers - 1:
            return int(len(path) == cells)
        total = 0
        for dx, dy, dz in moves:
            new = (x + dx, y + dy, z + dz)
            left = cells - len(path) - 1
            if new[2] < 1 or new in path or left < layers - 1 - new[2]:
                continue
            total += extend(path + [new])
        return total
    return extend([(0, 0, 0)])


for n in (3, 4, 5):
    assert count_paths(n, n, face_moves) == 1
    assert count_paths(n, n + 1, face_moves) == 4 * (n - 2)
    assert count_paths(n, n, all_moves) == 9 ** (n - 1)

face_extra_thin = 4 * (4 - 2) * occupation
face_extra_full = 4 * (5 - 2) * occupation
face_thin = thin_count * (1 + face_extra_thin)
face_full = full_count * (1 + face_extra_full)
share_face = face_thin / (face_thin + face_full)


def corner_counts(p):
    return (columns * thin_fraction * 9**3 * p**4,
            columns * (1 - thin_fraction) * 9**4 * p**5)


corner_thin, corner_full = corner_counts(occupation)
share_corner = corner_thin / (corner_thin + corner_full)
matched_p = brentq(lambda p: sum(corner_counts(p)) - total_count,
                   1e-5, occupation, xtol=1e-14)
matched_thin, matched_full = corner_counts(matched_p)
share_matched = matched_thin / (matched_thin + matched_full)

# --- Output ---
print(f"Thin-column fraction f: {thin_fraction:.2f} (no unit)")
print(f"Cell occupation p: {occupation:.2f} (no unit)")
print(f"Cell edge: {cell_edge_nm:.1f} nm")
print(f"Capacitor area: {area_um2:.0f} um2")
print(f"Number of columns N: {columns:.3e}")
print(f"Completion probability, 4 cells: {occupation**4:.1e}")
print(f"Completion probability, 5 cells: {occupation**5:.1e}")
print(f"Expected completed thin columns M4: {thin_count:.4f}")
print(f"Expected completed full columns M5: {full_count:.4f}")
print(f"Expected completed columns M: {total_count:.4f}")
print(f"Thin-spot share S: {100*share:.2f} percent")
print(f"Thin-spot share, random filling: {100*sim_share:.1f} percent")
print(f"Breakdown probability: {100*breakdown_probability:.2f} percent")
print(f"Equal-share occupation p*: {equal_p:.4f}")
for p in (0.001, 0.003, 0.03, 0.1):
    print(f"Share S at p = {p:.3f}: "
          f"{100*share_formula(thin_fraction, p):.1f} percent")
print(f"Expected count, uniform 5 layers: {uniform_count:.4f}")
print(f"Rise over uniform oxide: {rise:.3f} times")
print(f"Rise guessed from mean thickness: {rise_mean_thickness:.3f} times")
print(f"Share if thin-spot p is {g_example:.1f} times higher: "
      f"{100*share_g:.1f} percent")
print(f"Oxide voltage: {voltage:.1f} V")
print(f"Barrier height (rough): {barrier_eV:.1f} eV")
print(f"Tunnelling mass (rough): {mass_ratio:.2f} electron masses")
print(f"Field in full oxide: {field_full*1e-8:.1f} MV/cm")
print(f"Field in wide thin patch: {field_thin*1e-8:.1f} MV/cm")
print(f"Tunnel length, full oxide: {exit_full_nm:.2f} nm")
print(f"Tunnel length, thin patch: {exit_thin_nm:.2f} nm")
print(f"Fowler-Nordheim slope: {fn_slope*1e-8:.1f} MV/cm")
print(f"Current ratio thin/full, formula: {current_ratio:.0f}")
print(f"Current ratio thin/full, integral: {numeric_ratio:.0f}")
print(f"Thin-spot occupation at that ratio: {thin_occupation_field:.2f}")
print(f"Share at that occupation: {100*share_field:.5f} percent")
print(f"Face-link correction, 4 layers: {100*face_extra_thin:.0f} percent")
print(f"Face-link correction, 5 layers: {100*face_extra_full:.0f} percent")
print(f"Share with face links: {100*share_face:.1f} percent")
print(f"Corner-link paths, thin: {corner_thin:.1f}")
print(f"Corner-link paths, full: {corner_full:.1f}")
print(f"Share with corner links, same p: {100*share_corner:.1f} percent")
print(f"Occupation for same M, corner links: {matched_p:.5f}")
print(f"Share with corner links, same M: {100*share_matched:.1f} percent")
print("OK")
```

Printed output:

```
Thin-column fraction f: 0.02 (no unit)
Cell occupation p: 0.01 (no unit)
Cell edge: 1.0 nm
Capacitor area: 1000 um2
Number of columns N: 1.000e+09
Completion probability, 4 cells: 1.0e-08
Completion probability, 5 cells: 1.0e-10
Expected completed thin columns M4: 0.2000
Expected completed full columns M5: 0.0980
Expected completed columns M: 0.2980
Thin-spot share S: 67.11 percent
Thin-spot share, random filling: 66.9 percent
Breakdown probability: 25.77 percent
Equal-share occupation p*: 0.0204
Share S at p = 0.001: 95.3 percent
Share S at p = 0.003: 87.2 percent
Share S at p = 0.030: 40.5 percent
Share S at p = 0.100: 16.9 percent
Expected count, uniform 5 layers: 0.1000
Rise over uniform oxide: 2.980 times
Rise guessed from mean thickness: 1.096 times
Share if thin-spot p is 1.1 times higher: 74.9 percent
Oxide voltage: 5.0 V
Barrier height (rough): 3.1 eV
Tunnelling mass (rough): 0.42 electron masses
Field in full oxide: 10.0 MV/cm
Field in wide thin patch: 12.5 MV/cm
Tunnel length, full oxide: 3.10 nm
Tunnel length, thin patch: 2.48 nm
Fowler-Nordheim slope: 241.6 MV/cm
Current ratio thin/full, formula: 196
Current ratio thin/full, integral: 194
Thin-spot occupation at that ratio: 0.86
Share at that occupation: 100.00000 percent
Face-link correction, 4 layers: 8 percent
Face-link correction, 5 layers: 12 percent
Share with face links: 66.3 percent
Corner-link paths, thin: 145.8
Corner-link paths, full: 643.0
Share with corner links, same p: 18.5 percent
Occupation for same M, corner links: 0.00183
Share with corner links, same M: 55.3 percent
OK
```
